# Why Random Interface Dipoles Scatter Long Wavelengths Less Than Isolated Charges, part 2

Electrons in a silicon channel scatter from random charges and dipoles at the SiO2/high-k interface. In the example, the squared matrix element of a dipole relative to that of a charge rises from 0.044 at \(q=0.1\) nm⁻¹ to 0.25 at 0.8 nm⁻¹, a factor of 5.6, where a \(q^2\) law would give 64. The two opening questions were where a squared wavevector comes from and why this stack does not show it fully. The first has been answered; the second is still open.

Electrons of effective mass \(m\) and energy \(E=\hbar^2k^2/2m\) move in a plane of area \(A\) and are turned elastically through an angle \(\theta\). For \(N\) equal scatterers per unit area, placed independently and uniformly,

\[
\langle|\langle\mathbf k'|V|\mathbf k\rangle|^2\rangle=\frac{N|V(q)|^2}{A}.
\]

Here \(V(q)\), in eV nm², is the transform of one scatterer's potential energy, with the common sign dropped: \(V=e\varphi\). The two charges of a dipole share one lateral position.

Height \(z\) points upward from the interface at \(z=0\), with the high-k layer above, and the oxide and then silicon below. The electrons form a thin sheet at \(z_{\rm ch}\), where \(u=u_{\rm ch}\). A local electron energy \(V\) lowers their density by \(\Pi V\). A unit source at height \(z'\) gives at the sheet

\[
V_{\rm ch}=\frac{g\,u(z')}{u_{\rm ch}\left[\kappa_sq+Y_{\rm ch}+g\Pi(q)\right]},
\]

with \(Y_{\rm ch}=-\kappa u'/u\) just above the sheet. The reference charge sits at \(z'=0\). The dipole has its positive charge at \(-l_o\) and its negative charge at \(l_h\), so that

\[
\frac{V_D}{V_C}=u(-l_o)-u(l_h).
\]

The example is at 300 K, with 0.8 nm of SiO2, 3 nm of HfO2, \(\kappa_o=3.9\), \(\kappa_h=20\) and both arms 0.1 nm, which gives \(L=0.613\) nm for an abrupt interface with bulk permittivities.

## The gate, the scattering rate and a silicon stack

The symbols carried over are the transfer \(q=2k\sin(\theta/2)\), the screened couplings \(V_C\) and \(V_D\) of one charge and one bound normal dipole, the permittivities \(\kappa_s,\kappa_o,\kappa_h\), the dipole arms \(l_o,l_h\), the constant \(g=e^2/\varepsilon_0\) and the polarizability \(\Pi\). The function \(u\) is the source-free potential above the channel, equal to one at the SiO2/high-k interface. For short arms, \(V_D/V_C=Y_{\rm top}L/\kappa_h\), where \(L=l_h+(\kappa_h/\kappa_o)l_o\) and \(Y_{\rm top}=-\kappa_hu'(0^+)\). Without a gate the squared ratio is \((qL)^2\).

An ideal metal gate at height \(h\) forces \(u(h)=0\). In the high-k layer this gives \(u=\sinh[q(h-z)]/\sinh(qh)\), and its slope at the interface yields

\[
Y_{\rm top}=\kappa_hq\coth(qh),\qquad
R\equiv\frac{|V_D|^2}{|V_C|^2}=\left[qL\coth(qh)\right]^2 .
\]

For \(qh\gg1\) the hyperbolic cotangent is one and the extra \(q^2\) is present. For \(qh\ll1\) it is \(1/(qh)\), and the ratio levels off at \((L/h)^2\). The extra factor therefore needs a length \(1/q\) that is short compared with the gate distance and long compared with the dipole arms. In the example the floor is \((0.613/3)^2=0.042\).

The local exponent shows how gradual the change is. With \(x=qh\), \(d\ln\coth x/d\ln x=-x/(\sinh x\cosh x)=-2x/\sinh2x\), so

\[
\frac{d\ln R}{d\ln q}=2-\frac{4qh}{\sinh(2qh)} .
\]

At \(q=0.4\) nm⁻¹, \(qh=1.2\) and the exponent is 1.12. At 0.1 nm⁻¹ it is 0.12, and at 0.8 nm⁻¹ it is 1.84. This answers the second opening question: much of the range lies in the crossover to the floor. At 0.4 nm⁻¹ the ratio is \((0.4\times0.613\times1.20)^2=0.087\), against 0.060 without the gate.

The gate acts oppositely on the two scatterers. Let \(F=-\kappa u'\). Descending a distance \(s\) through a layer gives

\[
u\to u\cosh qs+\frac{F}{\kappa q}\sinh qs,\qquad
F\to F\cosh qs+\kappa qu\sinh qs .
\]

Starting from \(u=1,F=Y_{\rm top}\), all coefficients are positive. The denominator of the coupling, \(u_{\rm ch}(\kappa_sq+g\Pi)+F_{\rm ch}\), therefore has the form \(a+bY_{\rm top}\) with \(a,b>0\), and

\[
V_C=\frac{g}{a+bY_{\rm top}},\qquad
V_D\simeq\frac{gL}{\kappa_h}\frac{Y_{\rm top}}{a+bY_{\rm top}} .
\]

At fixed \(q\) and \(\Pi\), a gate raises \(Y_{\rm top}\), which lowers \(V_C\) and raises \(V_D\). In terms of images, a charge has an opposite image in the metal, whereas a normal dipole has an image pointing the same way.

The effect of binding the charges in pairs can be seen in numbers. Random ensembles with 50 pairs and 20,000 configurations, at \(q=0.3\) nm⁻¹, gave a squared amplitude per pair of 0.0668 in units of \(|V_C|^2\). The formula gives \([0.3\times0.613\coth(0.9)]^2=0.066\), a difference of about two statistical standard errors. When the positive and negative charges were placed independently, the result was 2.40. Breaking the pairs removes the cancellation.

The lever is tied to a macroscopic quantity. Dipoles of density \(N_D\), smoothed into two charged sheets, have a displacement \(eN_D\) between the sheets. Dividing by permittivity and integrating gives the potential step

\[
\Delta V=\frac{eN_D}{\varepsilon_0}\left(\frac{l_o}{\kappa_o}+\frac{l_h}{\kappa_h}\right)
=\frac{eN_DL}{\varepsilon_0\kappa_h}.
\]

For \(N_D=5\times10^{13}\) cm⁻² this is 0.277 V. Eliminating \(L\) gives \(V_D/V_C=Y_{\rm top}\varepsilon_0\Delta V/(eN_D)\). The same relation holds for any laterally uniform permittivity profile across a dipole region thin compared with \(1/q\), since both \(\Delta V\) and the change of \(u\) contain the same integral of \(1/\kappa\). At fixed step, stack and screening, \(N_D|V_D|^2\propto1/N_D\): many weak, independently placed dipoles scatter less than a few strong ones.

To obtain a rate, insert the averaged matrix element in the golden rule. An elastic collision leaves, on average, the fraction \(\cos\theta\) of the initial velocity component, so the loss of momentum carries the weight \(1-\cos\theta\). Spin and valley are conserved. Using \(\sum_{\mathbf k'}\to A\int k'dk'd\theta/(4\pi^2)\) and \(k'dk'=m\,dE'/\hbar^2\),

\[
\frac1\tau=\frac{2\pi}{\hbar}\frac{Nm}{4\pi^2\hbar^2}
\int_0^{2\pi}|V(q)|^2(1-\cos\theta)\,d\theta
=\frac{Nm}{\pi\hbar^3}\int_0^\pi|V(q)|^2(1-\cos\theta)\,d\theta .
\]

Because \(q^2=2k^2(1-\cos\theta)\), the ungated dipole factor supplies a second weight \(1-\cos\theta\) and suppresses small-angle events further. If \(V_C\) were constant, the angular integrals would be \(\pi\) for charges and \(3\pi/2\) for the squared weight. The rate ratio per scatterer would then be \(2k^2L^2(3/2)=3(kL)^2\).

The polarizability follows from first-order perturbation theory. A potential of wavevector \(\mathbf q\) mixes each occupied state with those at \(\mathbf k\pm\mathbf q\). The two contributions are equal after reversing \(\mathbf k\), so for valley degeneracy \(g_v\) and two spins

\[
\Pi(q)=4g_v\,{\rm P}\!\!\int\!\frac{d^2k}{4\pi^2}\frac{f(E_k)}{E_{\mathbf k+\mathbf q}-E_k},
\]

where P denotes the principal value and \(f\) the Fermi function. The energy difference is \((\hbar^2/2m)(q^2+2kq\cos\alpha)\). The angular integral of \(1/(q^2+2kq\cos\alpha)\) is \(2\pi/[q\sqrt{q^2-4k^2}]\) for \(2k<q\), and its principal value is zero for \(2k>q\). Substituting \(k=(q/2)\sqrt{1-x^2}\), with \(D_0=g_vm/(\pi\hbar^2)\), gives

\[
\Pi(q)=4D_0\int_0^{q/2}\frac{k f\,dk}{q\sqrt{q^2-4k^2}}
=D_0\int_0^1 f\!\left[E\!\left(\tfrac q2\sqrt{1-x^2}\right)\right]dx .
\]

For the mobility, an electric field \(\mathcal E\) shifts the distribution by \(e\mathcal E\tau v_x\,\partial f/\partial E\). The current contains \(v_x^2\), whose angular average is \(E/m\). The electron density is \(n=D_0\int f\,dE=D_0\int E(-\partial f/\partial E)dE\), after integration by parts. Dividing current by \(en\mathcal E\),

\[
\mu_e=\frac{e\langle\tau\rangle}{m},\qquad
\langle\tau\rangle=\frac{\int E\tau(E)(-\partial f/\partial E)dE}{\int E(-\partial f/\partial E)dE}.
\]

The example takes \(n=5\times10^{12}\) cm⁻², \(m=0.19m_e\), \(g_v=2\) and a channel sheet 1.5 nm inside the silicon. Counting states in a Fermi disc gives \(k_F=\sqrt{2\pi n/g_v}=0.396\) nm⁻¹. At this wavevector, isolated charges of density \(5\times10^{12}\) cm⁻² give a rate of \(1.04\times10^{12}\) s⁻¹. The ten times denser dipoles give \(1.45\times10^{12}\) s⁻¹. Per scatterer,

\[
\frac{1.45/10}{1.04}=0.14 .
\]

The constant-coupling estimate without a gate is \(3(0.396\times0.613)^2=0.18\). The gate can only raise \(R\), so the lower value must come from the decline of \(V_C\) with \(q\), which gives less weight to the large angles where dipoles are relatively stronger. The dipole rate equals that of \(0.139\times5\times10^{13}=7.0\times10^{12}\) cm⁻² unpaired charges. If that many stray charges sat at random on the interface besides the dipoles, they would supply half of the scattering at this wavevector. A broken pair leaves two separate charges, so fewer broken pairs would suffice.

The thermal mobilities are about 33,000 cm²/Vs for the charges and 17,000 cm²/Vs for the dipoles. They are much larger than \(e\tau/m\) at \(k_F\), which is about 8,900 and 6,400 cm²/Vs. The couplings fall with \(q\), so fast electrons have longer relaxation times and raise the average. Consequently, when other scattering is present, rates should be added at each energy before averaging. Adding inverse mobilities can understate the Coulomb part: beside a constant relaxation time worth 1,000 cm²/Vs, the charges lower the mobility to 941 cm²/Vs, whereas the inverse sum gives 971. The error in the total is small here, but the loss due to the charges is understated by about a factor of two.

These numbers should be set beside a real transistor with care. The layer thicknesses and permittivities are rough typical values for a SiO2/HfO2 stack, while the defect densities and dipole arms are chosen. Measured channel mobilities in such devices are roughly a few hundred cm²/Vs, far below the values above, which omit phonons, surface roughness and charges nearer the channel. The thin sheet is also a poor description of the absolute mobility. Spreading the electrons as \(s^2e^{-bs}\), where \(s\) is depth in silicon and the mean stays at 1.5 nm, lowers the two mobilities to 17,000 and 7,100 cm²/Vs. Part of the reason is that the average of \(e^{-qs}\) exceeds its value at the average depth. The ratio \(R\) at given \(q\) is unaffected.

A real metal admits the field over a short distance \(\lambda\); its background relative permittivity is taken as one. At small \(q\), the potential falls linearly through the high-k layer and the metal adds a series length, giving \(1/Y_{\rm top}=h/\kappa_h+\lambda\). The floor becomes \([L/(h+\kappa_h\lambda)]^2\). For \(\lambda=0.05\) nm this replaces 3 nm by 4 nm and lowers the floor from 0.042 to 0.023. The mobilities move less, to 30,000 and 17,000 cm²/Vs. Removing the gate altogether gives 25,000 and 17,300 cm²/Vs; charges scatter more and dipoles slightly less, as the monotonic dependence on \(Y_{\rm top}\) requires.

Positions are not wholly independent if two dipoles cannot share a site. For sites on a regular lattice, occupied independently with probability \(c\), the mean occupation contributes nothing at the wavevectors considered, and its variance is \(c(1-c)\) per site. The probability per dipole is multiplied by \(1-c\). With \(7\times10^{14}\) sites per cm², \(c=0.07\) and the factor is 0.93. Disordered sites, as expected in an amorphous oxide, weaken this reduction, and it disappears if the sites themselves are placed at random. Clustering or ordering would require the measured correlations in place of this factor.

The single-subband assumption is a larger simplification. A triangular-well estimate with a depletion charge of \(10^{12}\) cm⁻² places 73% of the electrons in the lowest subband and 23% in the fourfold valleys, which have anisotropic in-plane mass. These shares depend on the shape of the well: a self-consistent Hartree well with the same depletion field gives about 62% and 30%. These electrons alter screening and add scattering channels, so the absolute rates are estimates. The thermal mobilities are less certain still: more than half of each average comes from electrons fast enough to reach the energy of the next subband, where the single-subband model no longer holds. The ratio of couplings survives for linear screening below the sources.

The Born approximation can be judged by the phase shift \(\delta_0\) of the circular wave. Comparing the radial equation with and without a weak potential gives \(\delta_0=-(\pi m/\hbar^2)\int VJ_0^2(kr)\,r\,dr\), with \(J_0\) the Bessel function. Since \(J_0(kr)\) is the directional average of \(e^{i\mathbf k\cdot\mathbf r}\), its square averages \(e^{-i\mathbf q\cdot\mathbf r}\) over scattering angle, and

\[
|\delta_0|=\frac{m}{2\hbar^2}\,\frac1\pi\left|\int_0^\pi V(q)\,d\theta\right| .
\]

At \(k_F\) this is 0.14 rad for a charge and 0.04 rad for a dipole. Both are small, which supports the leading-order treatment, although the second-order correction was not computed. The energies \(\hbar/\tau\) formed with the momentum-relaxation time are 0.7 and 1.0 meV, well below \(k_BT=25.9\) meV. The corresponding energies from the rate without the weight \(1-\cos\theta\), which sets the level widths, are about 2.1 and 1.5 meV. They are larger because small-angle events then count fully, most of all for charges, but they also remain well below \(k_BT\).

The oxide field below the dipole layer, set by the channel and depletion charge, is 2.8 MV/cm, under the rough 10 MV/cm scale of SiO2 breakdown. Inside the 0.1 nm oxide arm the smoothed dipole field is much larger, about 23 MV/cm, but a breakdown field measured on thick films cannot be applied over such an atomic distance. A flat-barrier estimate of tunnelling through the stack gives a transmission of about \(4\times10^{-12}\). Tilting the barriers by the oxide fields raises this to about \(3\times10^{-11}\), and a dipole step of 0.28 V would shift it by a further factor of 6 to 7 in either direction, depending on its sign. In all these cases escape to the gate hardly affects the channel states in this model. The remaining inputs and values are in the numerical output.

## Values computed for the example and the checks

```
Temperature 300 K; kT = 25.85 meV
Permittivities Si, SiO2, HfO2: 11.7, 3.9, 20.0
SiO2 0.8 nm; HfO2 3.0 nm; channel depth 1.5 nm
Dipole arms in SiO2, HfO2: 0.1, 0.1 nm
In-plane mass 0.19 m_e; valleys 2
Electron density 5.00e+12 cm^-2
Isolated charge density 5.00e+12 cm^-2
Dipole density 5.00e+13 cm^-2
Dipole lever L = 0.6128 nm
Potential step of dipole layer = 0.2772 V
Fermi wavevector at zero temperature = 0.3963 nm^-1
Chemical potential above subband = 22.44 meV
Exponent from Poisson solver, gate at 30 nm = 2.0005
Low-q floor (L/h)^2 = 0.04173
Columns: q (nm^-1), qh, V_C and V_D (eV nm^2),
 gated squared ratio, ungated (qL)^2, gated local exponent
 0.05 0.15 0.2431 0.0500 0.04236 0.00094 0.030
 0.10 0.30 0.2307 0.0485 0.04426 0.00376 0.115
 0.20 0.60 0.1982 0.0452 0.05209 0.01502 0.410
 0.40 1.20 0.1281 0.0377 0.08651 0.06009 1.122
 0.80 2.40 0.0453 0.0226 0.24893 0.24035 1.842
Random test q = 0.3 nm^-1: bound pairs 0.0668
 same test, unbound + and - charges 2.3995
Charge rate at Fermi wavevector = 1.044e+12 s^-1
Dipole rate at Fermi wavevector = 1.452e+12 s^-1
Rate per dipole / rate per charge = 0.1391
Unpaired density equal to all dipoles = 6.955e+12 cm^-2
Coulomb-limited mobilities (cm^2/Vs): charges, dipoles
 main model: 33227.4, 16762.1
 no gate: 24963.4, 17327.8
 thick channel: 16724.6, 7118.1
 metal penetration: 29713.7, 17041.7
Metal screening length used = 0.05 nm
Site density 7.0e+14 cm^-2; dipole exclusion factor 0.929
Born phase shifts: charge 0.139, dipole 0.042 rad
hbar/tau: charges 0.69, dipoles 0.96 meV
Depletion charge density used = 1.0e+12 cm^-2
Lowest subband holds 72.9 % of electrons
Fourfold valleys hold 22.8 % of electrons
Triangular-well mean depth = 1.43 nm
SiO2 field = 2.78 MV/cm
Barriers SiO2, HfO2: 3.1, 1.5 eV; masses 0.5, 0.2 m_e
Tunnelling transmission estimate = 4.2e-12
```
